## Question: How does oxygen coverage grow with exposure when O₂ sticks through a mobile precursor?

I am modelling a clean Si(100)-2×1 surface, held at 150 K, that receives O₂ at constant flux $F$. My sticking probability is

$$S(\theta)=S_0\,\frac{1-\theta}{1-\theta+K\theta},$$

with an assumed $K$ = 0.05. Each molecule that sticks supplies $g$ adsorbed atoms, and $N$ is the number of adsorbed atoms per area at saturation. Nothing desorbs once it is chemisorbed. Where does this form of $S$ come from, what is the law for $\theta(t)$, and what do $K=0$ and $K=1$ mean?

## Answer

The coverage obeys

$$\boxed{(1-K)\,\theta-K\ln(1-\theta)=\frac{g\,S_0F\,t}{N}}$$

For $K\to0$ it gives linear uptake up to saturation, and for $K=1$ it gives $\theta=1-e^{-gS_0Ft/N}$. The derivation has two parts: a random walk gives $S(\theta)$, and an atom balance then gives $\theta(t)$.

### 1. Premises and conventions

1. The surface consists of $N/g$ equal adsorption units per area. An empty unit can take one molecule, whose $g$ atoms fill it. The coverage $\theta$ is the number of adsorbed atoms per area divided by $N$, so it is also the fraction of filled units.
2. An arriving molecule enters a weakly bound, mobile precursor state with probability $\alpha$, over filled and empty units alike. Otherwise it returns to the gas.
3. During a visit to an empty unit, the precursor chemisorbs with probability $p_a>0$, desorbs with probability $p_d$, or hops on with probability $1-p_a-p_d$.
4. During a visit to a filled unit, it desorbs with probability $p_d'>0$ or hops on with probability $1-p_d'$.
5. Each visited unit is empty with probability $1-\theta$, independently of earlier visits. Precursor molecules do not interact with each other.
6. The walk of one molecule is so short that $\theta$ stays fixed during it. Molecules in the precursor state are not counted in $\theta$.
7. Chemisorbed atoms stay where they are, and no other process adds or removes any. The flux $F$ (molecules per area and time) and the temperatures are constant, and $\theta=0$ at $t=0$.

The surface temperature acts through $\alpha$, $p_a$, $p_d$ and $p_d'$, which are constants of the run.

### 2. The sticking probability

Take a molecule that has entered the precursor state. In any one visit, it chemisorbs with probability

$$A=(1-\theta)\,p_a ,$$

because the unit must be empty and chemisorption must then occur. It survives the visit as a precursor with probability

$$C=(1-\theta)(1-p_a-p_d)+\theta(1-p_d').$$

Chemisorption in visit number $n+1$ requires $n$ survivals followed by one chemisorption. By premise 5 the probabilities multiply, giving $C^nA$. These events exclude each other, so the total probability of chemisorption is

$$P=\sum_{n=0}^{\infty}C^nA=\frac{A}{1-C}.$$

The series converges for $0\le\theta<1$, since $C\ge0$ and

$$1-C=(1-\theta)(p_a+p_d)+\theta\,p_d'>0 .$$

Multiplying by the entry probability $\alpha$ gives

$$S=\alpha P=\frac{\alpha\,p_a(1-\theta)}{(1-\theta)(p_a+p_d)+\theta\,p_d'} .$$

Now divide numerator and denominator by $p_a+p_d$:

$$S(\theta)=S_0\,\frac{1-\theta}{1-\theta+K\theta},\qquad
S_0=\frac{\alpha\,p_a}{p_a+p_d},\qquad
K=\frac{p_d'}{p_a+p_d}.$$

Thus $S_0$ is the sticking probability of the clean surface. The parameter $K$ compares two probabilities per visit: that of ending the walk over a filled unit, and that of ending it over an empty one. A small $K$ means that a molecule landing on a filled unit is likely to hop on rather than leave, relative to the chance that an empty unit ends its walk.

The first power of $1-\theta$ in the numerator comes from premise 1: one empty unit takes the whole molecule, including both atoms when $g=2$.

### 3. The atom balance

In a time $dt$, $F\,dt$ molecules arrive per area. Of these, $S(\theta)F\,dt$ chemisorb, and each supplies $g$ atoms. By premise 7 there is no loss term, so the number of adsorbed atoms per area, $N\theta$, changes according to

$$N\,\frac{d\theta}{dt}=g\,S(\theta)\,F .$$

Define the dimensionless exposure

$$x=\frac{g\,S_0F\,t}{N}.$$

It is the coverage that would result if the sticking probability kept its initial value $S_0$. Since $dx=(gS_0F/N)\,dt$, the balance becomes

$$\frac{d\theta}{dx}=\frac{S(\theta)}{S_0}=\frac{1-\theta}{1-\theta+K\theta}.$$

### 4. Integration

For $0\le\theta<1$ the right-hand side is positive, so both sides may be divided by it:

$$dx=\frac{1-\theta+K\theta}{1-\theta}\,d\theta=\left(1+\frac{K\theta}{1-\theta}\right)d\theta .$$

Integrate from the clean surface, where $x=0$ and $\theta=0$:

$$x=\theta+K\int_0^{\theta}\frac{u}{1-u}\,du .$$

The remaining integral follows from $u/(1-u)=1/(1-u)-1$:

$$h(\theta)\equiv\int_0^\theta\frac{u}{1-u}\,du=-\ln(1-\theta)-\theta .$$

Therefore

$$x=\theta+K\,h(\theta)=(1-K)\,\theta-K\ln(1-\theta),$$

which is the boxed law once $x$ is written out.

For $K>0$ this relation fixes one coverage for each exposure. Its derivative $dx/d\theta=1+K\theta/(1-\theta)$ is at least 1, so $x$ rises strictly with $\theta$. It starts at zero and grows without bound as $\theta\to1$. Hence every $x\ge0$ belongs to one $\theta$ in $[0,1)$, and saturation is approached but not reached in finite time.

### 5. Coverage as an explicit function of exposure

Let $w=1-\theta$ be the free fraction, and take $K>0$ with $K\ne1$. Substituting $\theta=1-w$ gives

$$(1-K)(1-w)-K\ln w=x .$$

Divide by $K$, set $r=(1-K)/K$, and rearrange:

$$\ln w+r\,w=r-\frac{x}{K}.$$

Taking the exponential and multiplying by $r$ gives

$$(r\,w)\,e^{r w}=r\,e^{\,r-x/K}.$$

The Lambert function $W$ is defined by $W(y)\,e^{W(y)}=y$. Hence

$$\theta(x)=1-\frac{1}{r}\,W\!\left(r\,e^{\,r-x/K}\right).$$

The principal branch applies, because $r=1/K-1>-1$ and $0<w\le1$ together give $rw>-1$. This holds for $K$ below 1 and above 1.

### 6. The two special cases

**$K=1$: Langmuirian uptake.** The linear term vanishes and $-\ln(1-\theta)=x$, so

$$\theta=1-e^{-x},\qquad S=S_0(1-\theta).$$

Here "Langmuirian" means first order in the free units. In the walk, $K=1$ means $p_d'=p_a+p_d$. Every visit then ends the walk with the same probability, whether the unit is filled or empty. The final visit falls on an empty unit with probability $1-\theta$, so mobility brings no gain in relative sticking.

**$K\to0$: linear uptake with a sharp end.** Since $h\ge0$, the relation $x=\theta+Kh(\theta)$ gives $\theta\le x$. Consider first $x<1$. The function $h$ increases, so $h(\theta)\le h(x)$ and

$$0\le x-\theta=K\,h(\theta)\le K\,h(x)\longrightarrow0 .$$

Thus $\theta\to x$. For $x\ge1$, monotonic growth makes $\theta(x)$ at least as large as $\theta(x')$ for every $x'<1$. The latter tends to $x'$, which can be chosen as close to 1 as desired, so $\theta\to1$. Together,

$$\lim_{K\to0^+}\theta(x)=\begin{cases}x, & 0\le x<1,\\ 1, & x\ge1.\end{cases}$$

The limit also settles the meaning of $K=0$ at full coverage, where the formula for $S$ would read zero over zero.

### 7. What the law says between these cases

**Start of uptake.** Expanding the logarithm gives $x=\theta+K\theta^2/2+O(\theta^3)$, which inverts to

$$\theta=x-\frac{K}{2}x^2+O(x^3).$$

The initial slope contains $S_0$ but not $K$. The first curvature is proportional to $K$.

**Sticking at half its initial value.** Setting $S=S_0/2$ gives $1-\theta=K\theta$, hence

$$\theta_{1/2}=\frac{1}{1+K},\qquad
x_{1/2}=\frac{1-K}{1+K}+K\ln\frac{1+K}{K}.$$

As $K$ decreases, this coverage moves towards 1, and the fall of $S$ is pushed towards the end of the uptake.

**Approach to saturation.** The equation for $w$ can be written as

$$w=e^{\,r(1-w)}\,e^{-x/K}.$$

As $x\to\infty$, $w\to0$, and therefore $w\,e^{x/K}\to e^{r}$. In this limit the free fraction falls by a factor $e$ for each increase of $x$ by $K$.

**Effect of $K$ at a chosen coverage.** From $x=\theta+Kh(\theta)$,

$$\left(\frac{\partial x}{\partial K}\right)_\theta=h(\theta)>0\qquad(0<\theta<1).$$

With $S_0$, $F$, $g$ and $N$ fixed, a larger $K$ therefore requires a longer time to reach the same coverage.

**Mean sticking probability.** Up to time $t$, $Ft$ molecules have arrived per area and $N\theta/g$ have chemisorbed. Their ratio is

$$\bar S=\frac{N\theta}{gFt}=S_0\,\frac{\theta}{x}=\frac{S_0}{1+K\,h(\theta)/\theta}.$$

### 8. How to obtain $K$ from two times

Let $\theta_1<\theta_2$ be two coverages between 0 and 1, reached at $t_1$ and $t_2$ in the same run. Put $\rho=t_2/t_1$ and $h_i=h(\theta_i)$. The common factor $gS_0F/N$ cancels in the ratio:

$$\rho=\frac{\theta_2+K h_2}{\theta_1+K h_1}.$$

Solving for $K$ yields

$$K=\frac{\rho\,\theta_1-\theta_2}{h_2-\rho\,h_1}.$$

The denominator is not zero. Inserting $\rho$ turns it into $(h_2\theta_1-h_1\theta_2)/(\theta_1+Kh_1)$, and the series $h/\theta=\theta/2+\theta^2/3+\dots$ shows that $h/\theta$ increases with $\theta$. Thus $K$ follows from the two coverages and the time ratio, without separate values of $F$ or $S_0$.

### 9. The flux at a given pressure

Let the gas be ideal, at rest as a whole, and in equilibrium at temperature $T_g$, with molecular mass $m$ and number density $n=p/(k_BT_g)$. The Maxwell distribution of the velocity component $v$ towards the surface gives

$$F=n\int_0^\infty v\,\sqrt{\frac{m}{2\pi k_BT_g}}\;e^{-mv^2/(2k_BT_g)}\,dv
=n\sqrt{\frac{k_BT_g}{2\pi m}}
=\frac{p}{\sqrt{2\pi m k_BT_g}} .$$

The gas temperature $T_g$ enters here. It need not equal the surface temperature.

### 10. Numerical illustration: O₂ on a model Si(100)-2×1 surface

How long does the model surface at 150 K take to reach $\theta$ = 0.9?

The gas has $p$ = 10⁻⁶ Pa, $T_g$ = 300 K and $m$ = 32 amu. Each molecule supplies $g=2$ atoms. The surface parameters are assumed: $K$ = 0.05, $S_0$ = 0.8 and $N$ = 10¹⁵ cm⁻². The times below are therefore results of the model.

The flux is

$F$ = 2.69 × 10¹² cm⁻² s⁻¹,

and the time corresponding to $x=1$ is

$\tau=N/(gS_0F)$ = 232 s.

At the chosen coverage, the uptake law gives

$x=(1-K)\theta-K\ln(1-\theta)$ = 0.970.

The required time is $t=\tau x$. With all other parameters unchanged, the two special cases give the comparison:

| Case | $x$ at the chosen coverage | Time (s) |
|---|---:|---:|
| $K\to0$, linear | 0.900 | 209 |
| $K$ = 0.05 | 0.970 | 225 |
| $K=1$, Langmuirian | 2.30 | 535 |

At the end of this uptake, the sticking probability for $K$ = 0.05 is 0.552, and its mean over all molecules that have arrived is 0.742. The model surface reaches the chosen coverage after **225 s**.